# Counting orbitals and electrons in the methyl-bridged chain of dimethylmagnesium: a numerical check

The molecular calculations use the small basis 6-31G; STO-3G serves only as the reference for dividing the localized pairs among atoms. The shares on carbon and magnesium depend strongly on that reference, so they illustrate the point and are not unique values.

```python
# Result under test: each Mg(CH3)2 unit of the methyl-bridged chain supplies six
# valence orbitals and four electrons, filling two Mg-C-Mg three-centre bonds.
# Model symbols: e_c methyl-lobe level; e_s, e_p magnesium s and p levels;
# t magnitude of lobe-hybrid coupling; -t_mm direct Mg-Mg hybrid coupling (eV).
# The ring model is diagonalized in the atomic basis and compared with formulas.
# Separately, Hartree-Fock orbitals of open oligomers are localized and counted.
import numpy as np
from scipy import constants
from pyscf import gto, scf, lo

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def hybrid(along, across, axis):
    """Tetrahedral hybrid in the basis s, px, py, pz."""
    direction = np.zeros(3)
    direction[0] = along / np.sqrt(3)
    direction[axis] = across * np.sqrt(2 / 3)
    return np.r_[0.5, np.sqrt(3) / 2 * direction]


def ring_hamiltonian(n, e_c, e_s, e_p, t, t_mm=0.0):
    """Each cell: Mg s, px, py, pz, then the two lobes of the next link."""
    h = np.diag(np.tile([e_s, e_p, e_p, e_p, e_c, e_c], n)).astype(float)
    for link in range(n):
        axis = 2 if link % 2 == 0 else 1
        left = slice(6 * link, 6 * link + 4)
        start = 6 * ((link + 1) % n)
        right = slice(start, start + 4)
        for j, side in enumerate((1, -1)):
            lobe = 6 * link + 4 + j
            h_left, h_right = hybrid(1, side, axis), hybrid(-1, side, axis)
            for atom, vec in ((left, h_left), (right, h_right)):
                h[atom, lobe] -= t * vec
                h[lobe, atom] -= t * vec
            h[left, right] -= t_mm * np.outer(h_left, h_right)
            h[right, left] -= t_mm * np.outer(h_right, h_left)
    return h


def lower_upper(a, b, t):
    root = np.sqrt(((b - a) / 2) ** 2 + 2 * t * t)
    return (a + b) / 2 - root, (a + b) / 2 + root


def formula_levels(n, e_c, e_s, e_p, t):
    low, high = lower_upper(e_c, e_p, t)
    levels = [low, e_p, high] * n
    for k in 2 * np.pi * np.arange(n) / n:
        cs, sn = np.cos(k / 2) ** 2, np.sin(k / 2) ** 2
        poly = np.poly([e_c, e_s, e_p])
        poly[2:] -= 2 * t * t * cs * np.array([1, -e_p])
        poly[2:] -= 2 * t * t * sn * np.array([1, -e_s])
        roots = np.roots(poly)
        assert np.max(np.abs(np.imag(roots))) < 1e-6
        levels.extend(np.real(roots))
    return np.sort(levels)


def ring_gap(n, *parameters):
    e = np.linalg.eigvalsh(ring_hamiltonian(n, *parameters))
    return e[2 * n] - e[2 * n - 1]


# Model chain
n_ring = 12
e_c, e_s, e_p, t = -10.0, -7.0, -3.0, 2.0
hybrids = np.array([hybrid(1, 1, 2), hybrid(1, -1, 2),
                    hybrid(-1, 1, 1), hybrid(-1, -1, 1)])
assert np.allclose(hybrids @ hybrids.T, np.eye(4), atol=1e-12)
hybrid_block = hybrids @ np.diag([e_s, e_p, e_p, e_p]) @ hybrids.T
e_h = (e_s + 3 * e_p) / 4
hybrid_coupling = (e_s - e_p) / 4
assert np.allclose(np.diag(hybrid_block), e_h)
assert np.allclose(hybrid_block[~np.eye(4, dtype=bool)], hybrid_coupling)

isolated_low, isolated_high = lower_upper(e_c, e_h, t)
separate = np.linalg.eigvalsh(ring_hamiltonian(n_ring, e_c, e_h, e_h, t))
expected = np.repeat([isolated_low, e_h, isolated_high], 2 * n_ring)
assert np.allclose(separate, expected, atol=1e-9)

energies, vectors = np.linalg.eigh(ring_hamiltonian(n_ring, e_c, e_s, e_p, t))
assert np.allclose(energies, formula_levels(n_ring, e_c, e_s, e_p, t), atol=1e-6)
flat_level = lower_upper(e_c, e_p, t)[0]
gap = energies[2 * n_ring] - energies[2 * n_ring - 1]
assert np.isclose(gap, e_s - flat_level, atol=1e-8)
assert np.sum(energies < e_c) == 2 * n_ring

# A raised methyl level tests the condition for a gap on both sides.
raised_c = -5.0
threshold_t = np.sqrt((raised_c - e_s) * (e_p - e_s) / 2)
weak_t, strong_t = 1.5, 2.5
closed_gap = ring_gap(n_ring, raised_c, e_s, e_p, weak_t)
open_gap = ring_gap(n_ring, raised_c, e_s, e_p, strong_t)
assert weak_t < threshold_t < strong_t
assert abs(closed_gap) < 1e-8
assert np.isclose(open_gap, e_s - lower_upper(raised_c, e_p, strong_t)[0])

# Localize the filled space around the methyl lobes.
occupied = vectors[:, :2 * n_ring]
lobes = np.array([6 * i + j for i in range(n_ring) for j in (4, 5)])
projected = occupied[lobes]
values, modes = np.linalg.eigh(projected @ projected.T)
assert values.min() > 0.3
localized = occupied @ projected.T @ (modes / np.sqrt(values)) @ modes.T
assert np.allclose(localized.T @ localized, np.eye(2 * n_ring), atol=1e-10)
model_weight = localized[:, 0] ** 2
model_c = model_weight[4]
model_mg_left = model_weight[:4].sum()
model_mg_right = model_weight[6:10].sum()
model_tail = 1 - model_c - model_mg_left - model_mg_right
assert np.isclose(model_mg_left, model_mg_right, atol=1e-9)
assert model_tail < 0.05
t_mm = 0.5
gap_direct = ring_gap(n_ring, e_c, e_s, e_p, t, t_mm)
assert gap_direct > 1.0
temperature = 500.0
thermal = constants.k * temperature / constants.e
assert gap > 20 * thermal

# Molecular calculation at a round, unoptimized geometry
mg_c, terminal_mg_c, c_h = 2.25, 2.15, 1.09
bridge_angle = 75.0
mg_mg = 2 * mg_c * np.sin(np.radians(bridge_angle / 2))
height = mg_c * np.cos(np.radians(bridge_angle / 2))


def methyl(position, outward):
    position, outward = np.array(position, float), np.array(outward, float)
    trial = np.array([0, 1, 0]) if abs(outward[0]) > 0.5 else np.array([1, 0, 0])
    first = np.cross(outward, trial)
    first /= np.linalg.norm(first)
    second = np.cross(outward, first)
    atoms = [("C", position)]
    for phi in 2 * np.pi * np.arange(3) / 3:
        radial = np.cos(phi) * first + np.sin(phi) * second
        bond = outward / 3 + np.sqrt(8) / 3 * radial
        atoms.append(("H", position + c_h * bond))
    return atoms


def analyse_oligomer(n):
    atoms = [("Mg", np.array([i * mg_mg, 0, 0])) for i in range(n)]
    for link in range(n - 1):
        for side in (1, -1):
            outward = np.zeros(3)
            outward[2 if link % 2 == 0 else 1] = side
            centre = np.array([(link + 0.5) * mg_mg, 0, 0])
            atoms += methyl(centre + height * outward, outward)
    atoms += methyl([-terminal_mg_c, 0, 0], [-1, 0, 0])
    atoms += methyl([(n - 1) * mg_mg + terminal_mg_c, 0, 0], [1, 0, 0])
    mol = gto.M(atom=atoms, basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    filled = mf.mo_coeff[:, :mol.nelectron // 2]
    core_count = 5 * n + 2 * n
    orbitals = lo.Boys(mol, filled[:, core_count:]).kernel()
    overlap = mf.get_ovlp()
    atomic = lo.iao.iao(mol, filled, minao="sto-3g")
    atomic = lo.vec_lowdin(atomic, overlap)
    reference = lo.iao.reference_mol(mol, "sto-3g")
    weights = (atomic.T @ overlap @ orbitals) ** 2
    shares = np.array([weights[a:b].sum(axis=0)
                       for a, b in reference.aoslice_by_atom()[:, 2:]])
    assert np.allclose(shares.sum(axis=0), 1, atol=1e-5)
    symbols = np.array([mol.atom_symbol(i) for i in range(mol.natm)])
    bridges, terminals, ch_bonds = [], [], 0
    for share in shares.T:
        if share[symbols == "H"].max() > 0.2:
            ch_bonds += 1
            continue
        mg = np.sort(share[symbols == "Mg"])[::-1]
        row = [share[symbols == "C"].max(), mg[0], mg[1],
               share[symbols == "H"].sum()]
        if mg[1] > 0.3 * mg[0]:
            assert mg[1] > 0.01
            bridges.append(row)
        else:
            assert mg[1] < 0.1 * mg[0]
            terminals.append(row)
    assert ch_bonds == 6 * n
    assert len(bridges) == 2 * (n - 1)
    assert len(terminals) == 2
    return np.array(bridges), np.array(terminals), ch_bonds, mol.nelectron


dimer = analyse_oligomer(2)
trimer = analyse_oligomer(3)
added_bridges = len(trimer[0]) - len(dimer[0])
added_terminals = len(trimer[1]) - len(dimer[1])
added_electrons = (trimer[3] - dimer[3]) - 2 * 7 - 2 * (trimer[2] - dimer[2])
assert added_bridges == 2 and added_terminals == 0
assert added_electrons == 2 * added_bridges

# Electron-removal levels of the separate fragments. They do not fix the order
# of e_c and e_s in the chain, where each lobe holds most of an electron pair.
mg_atom = scf.RHF(gto.M(atom="Mg 0 0 0", basis="6-31g", verbose=0)).run()
radical = gto.M(atom=methyl([0, 0, 0], [0, 0, 1]), basis="6-31g",
                spin=1, verbose=0)
ch3 = scf.UHF(radical).run()
assert mg_atom.converged and ch3.converged
mg_level = mg_atom.mo_energy[5] * HARTREE_EV
ch3_level = ch3.mo_energy[0][radical.nelec[0] - 1] * HARTREE_EV
assert ch3_level < mg_level

print("MODEL CHAIN (rough round parameters)")
print(f"units in ring: {n_ring}; orbitals: {len(energies)}")
print(f"filled levels: {2*n_ring}; electrons: {4*n_ring}")
print(f"methyl level E_C: {e_c:.2f} eV")
print(f"Mg levels E_s, E_p: {e_s:.2f}, {e_p:.2f} eV")
print(f"lobe-hybrid coupling t: {t:.2f} eV")
print(f"hybrid level E_h: {e_h:.2f} eV")
print(f"coupling of hybrids on one Mg: {hybrid_coupling:.2f} eV")
print(f"isolated bridge, bonding: {isolated_low:.3f} eV")
print(f"isolated bridge, nonbonding: {e_h:.3f} eV")
print(f"isolated bridge, antibonding: {isolated_high:.3f} eV")
print(f"lowest filled chain level: {energies[0]:.3f} eV")
print(f"highest filled chain level E_D: {flat_level:.3f} eV")
print(f"lowest empty chain level: {energies[2*n_ring]:.3f} eV")
print(f"mean filled chain level: {energies[:2*n_ring].mean():.3f} eV")
print(f"gap: {gap:.3f} eV = {gap/HARTREE_EV:.4f} hartree")
print(f"localized pair, share on C: {model_c:.4f}")
print(f"localized pair, share on each Mg: {model_mg_left:.4f}")
print(f"localized pair, tail elsewhere: {model_tail:.4f}")
print(f"size of negative direct Mg-Mg coupling tried: {t_mm:.2f} eV")
print(f"gap with direct coupling: {gap_direct:.3f} eV")
print(f"thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"raised methyl level for gap test: {raised_c:.2f} eV")
print(f"threshold t for that level: {threshold_t:.3f} eV")
print(f"gap at t={weak_t:.1f} eV: {abs(closed_gap):.3f} eV")
print(f"gap at t={strong_t:.1f} eV: {open_gap:.3f} eV")
print("OLIGOMERS (RHF/6-31G, unoptimized geometry)")
print(f"bridge Mg-C: {mg_c:.2f} angstrom; Mg-C-Mg: {bridge_angle:.1f} deg")
print(f"terminal Mg-C: {terminal_mg_c:.2f}; C-H: {c_h:.2f} angstrom")
print(f"resulting Mg-Mg distance: {mg_mg:.3f} angstrom")
for name, data in (("Mg2(CH3)4", dimer), ("Mg3(CH3)6", trimer)):
    print(f"{name}: total electrons {data[3]}, C-H pairs {data[2]}")
    print(f"{name}: bridge pairs {len(data[0])}, terminal pairs {len(data[1])}")
    print(f"{name}: mean bridge share on C: {data[0][:,0].mean():.3f}")
    print(f"{name}: mean bridge shares on two Mg: "
          f"{data[0][:,1].mean():.3f}, {data[0][:,2].mean():.3f}")
    print(f"{name}: mean bridge share on all H: {data[0][:,3].mean():.4f}")
    print(f"{name}: terminal shares on C, nearest Mg, next Mg: "
          f"{data[1][:,0].mean():.3f}, {data[1][:,1].mean():.3f}, "
          f"{data[1][:,2].mean():.4f}")
print(f"added by one unit: {added_bridges} bridge pairs")
print(f"added Mg-C bonding electrons: {added_electrons}")
print(f"Mg atom 3s level, RHF/6-31G: {mg_level:.2f} eV")
print(f"pyramidal CH3 singly filled level, UHF/6-31G: {ch3_level:.2f} eV")
print("tests ok")
```

Running it gives:

```
MODEL CHAIN (rough round parameters)
units in ring: 12; orbitals: 72
filled levels: 24; electrons: 48
methyl level E_C: -10.00 eV
Mg levels E_s, E_p: -7.00, -3.00 eV
lobe-hybrid coupling t: 2.00 eV
hybrid level E_h: -4.00 eV
coupling of hybrids on one Mg: -1.00 eV
isolated bridge, bonding: -11.123 eV
isolated bridge, nonbonding: -4.000 eV
isolated bridge, antibonding: -2.877 eV
lowest filled chain level: -11.702 eV
highest filled chain level E_D: -11.000 eV
lowest empty chain level: -7.000 eV
mean filled chain level: -11.185 eV
gap: 4.000 eV = 0.1470 hartree
localized pair, share on C: 0.8439
localized pair, share on each Mg: 0.0774
localized pair, tail elsewhere: 0.0014
size of negative direct Mg-Mg coupling tried: 0.50 eV
gap with direct coupling: 4.558 eV
thermal energy at 500 K: 0.0431 eV
raised methyl level for gap test: -5.00 eV
threshold t for that level: 2.000 eV
gap at t=1.5 eV: 0.000 eV
gap at t=2.5 eV: 0.674 eV
OLIGOMERS (RHF/6-31G, unoptimized geometry)
bridge Mg-C: 2.25 angstrom; Mg-C-Mg: 75.0 deg
terminal Mg-C: 2.15; C-H: 1.09 angstrom
resulting Mg-Mg distance: 2.739 angstrom
Mg2(CH3)4: total electrons 60, C-H pairs 12
Mg2(CH3)4: bridge pairs 2, terminal pairs 2
Mg2(CH3)4: mean bridge share on C: 0.744
Mg2(CH3)4: mean bridge shares on two Mg: 0.125, 0.125
Mg2(CH3)4: mean bridge share on all H: 0.0002
Mg2(CH3)4: terminal shares on C, nearest Mg, next Mg: 0.716, 0.281, 0.0001
Mg3(CH3)6: total electrons 90, C-H pairs 18
Mg3(CH3)6: bridge pairs 4, terminal pairs 2
Mg3(CH3)6: mean bridge share on C: 0.748
Mg3(CH3)6: mean bridge shares on two Mg: 0.125, 0.122
Mg3(CH3)6: mean bridge share on all H: 0.0003
Mg3(CH3)6: terminal shares on C, nearest Mg, next Mg: 0.717, 0.281, 0.0001
added by one unit: 2 bridge pairs
added Mg-C bonding electrons: 4
Mg atom 3s level, RHF/6-31G: -6.87 eV
pyramidal CH3 singly filled level, UHF/6-31G: -11.59 eV
tests ok
```
